# Sheet density of a two-dimensional Kane subband at finite temperature: verification in Python

```python
"""Sheet density of a two-dimensional Kane subband at finite temperature.

Result under test, for subband n of a flat hard-wall well:
    n_n = (m_n kT / (pi hbar^2)) * [F0(eta) + 2 alpha_n kT F1(eta)]
    m_n = m (1 + 2 alpha E_n),  alpha_n = alpha / (1 + 2 alpha E_n)
    eta = (mu - E_n) / kT
Bulk relation: E (1 + alpha E) = hbar^2 (kz^2 + k^2) / (2 m).
E_n: subband edge above the bulk band edge; mu: Fermi level;
F0, F1: normalized Fermi-Dirac integrals. Spin degeneracy is 2.
Internal units: eV, nm, K; masses in units of the free-electron mass.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, spence

KB = const.k / const.e
HB = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # hbar^2/2m0, eV nm^2
CM2 = 1e14                                           # nm^-2 to cm^-2

# Rough typical values for an In0.53Ga0.47As channel
mass, alpha, width, temp = 0.043, 1.2, 8.0, 300.0
target = 2e12 / CM2


def kane_energy(g, a):
    """Positive root E of E(1 + aE) = g, also valid at a = 0."""
    return 2 * g / (1 + np.sqrt(1 + 4 * a * g))


def confinement(n):
    return HB / mass * (n * np.pi / width)**2


def F0(eta):
    return np.logaddexp(0, eta)


def F1(eta):
    return -spence(1 + np.exp(eta))


def subband(edge, a):
    factor = 1 + 2 * a * edge
    return mass * factor, a / factor


def dos_prefactor(m):
    return m / (2 * np.pi * HB)


def density_formula(mu, edge, t, a):
    m_n, a_n = subband(edge, a)
    kt = KB * t
    eta = (mu - edge) / kt
    return dos_prefactor(m_n) * kt * (F0(eta) + 2 * a_n * kt * F1(eta))


def density_direct(mu, n, t, a):
    """Integral of the Fermi function over k^2, from the bulk relation."""
    kt, g = KB * t, confinement(n)
    edge = kane_energy(g, a)
    top = max((mu - edge) / kt, 0.0)
    cuts = edge + kt * np.unique([0.0, top, top + 10, top + 45])
    w = cuts * (1 + a * cuts) - g
    w[0] = 0.0

    def occupation(x):
        return expit((mu - kane_energy(g + x, a)) / kt)

    total = sum(quad(occupation, lo, hi, epsabs=1e-14, epsrel=1e-10,
                     limit=200)[0] for lo, hi in zip(w[:-1], w[1:]))
    return total * mass / (2 * np.pi * HB)


kt = KB * temp
E1, E2 = [kane_energy(confinement(n), alpha) for n in (1, 2)]
m1, a1 = subband(E1, alpha)

# Subband edges and in-plane dispersion from a quadratic eigenvalue problem
points = 120
step = width / (points + 1)
minus_d2 = (2 * np.eye(points) - np.eye(points, k=1)
            - np.eye(points, k=-1)) / step**2


def grid_levels(k):
    kinetic = HB / mass * (minus_d2 + k**2 * np.eye(points))
    companion = np.block([[np.zeros((points, points)), np.eye(points)],
                          [kinetic / alpha, -np.eye(points) / alpha]])
    values = np.linalg.eigvals(companion)
    assert np.max(np.abs(values.imag)) < 1e-6
    return np.sort(values.real[values.real > 0])[:2]


grid_edges = grid_levels(0.0)
assert np.allclose(grid_edges, [E1, E2], rtol=5e-4)  # grid error ~ step^2
for k in (0.3, 0.7):
    for index, edge in enumerate((E1, E2)):
        m_n, a_n = subband(edge, alpha)
        eps = grid_levels(k)[index] - grid_edges[index]
        assert np.isclose(eps * (1 + a_n * eps), HB * k**2 / m_n, rtol=1e-3)

# Density of states from the slope of the dispersion
for q in (0.05, 0.4):
    dq = 1e-4
    upper, lower = [kane_energy(confinement(1) + HB / mass * (q + s), alpha)
                    for s in (dq, -dq)]
    eps = kane_energy(confinement(1) + HB / mass * q, alpha) - E1
    numerical = (2 * dq) / (upper - lower) / (2 * np.pi)
    assert np.isclose(numerical, dos_prefactor(m1) * (1 + 2 * a1 * eps),
                      rtol=1e-6)

# Closed forms and reflection identity against the defining integrals


def fd_quad(j, eta):
    top = max(eta, 0.0)
    return sum(quad(lambda x: x**j * expit(eta - x), lo, hi,
                    epsabs=1e-14, epsrel=1e-11)[0]
               for lo, hi in ((0, top + 5), (top + 5, top + 50)))


for eta in (-4.0, 0.0, 1.5, 8.0):
    assert np.isclose(fd_quad(0, eta), F0(eta), rtol=1e-8)
    assert np.isclose(fd_quad(1, eta), F1(eta), rtol=1e-8)
    assert np.isclose(fd_quad(1, eta) + fd_quad(1, -eta),
                      eta**2 / 2 + np.pi**2 / 6, rtol=1e-8)
    assert np.isclose(fd_quad(0, eta) - fd_quad(0, -eta), eta, atol=1e-8)

# Final formula against direct integration over k^2
worst = 0.0
for a in (0.0, 1.2, 3.0):
    for t in (77.0, 300.0, 500.0):
        for n in (1, 2):
            edge = kane_energy(confinement(n), a)
            for eta in (-5.0, 2.0, 12.0):
                mu_test = edge + eta * KB * t
                ratio = (density_formula(mu_test, edge, t, a)
                         / density_direct(mu_test, n, t, a))
                worst = max(worst, abs(ratio - 1))
assert worst < 1e-7

# Fermi level at the chosen density


def fermi_above_edge(t):
    return brentq(lambda x: density_formula(E1 + x, E1, t, alpha) - target,
                  -1.0, 1.0, xtol=1e-13)


x_f = fermi_above_edge(temp)
mu, eta1 = E1 + x_f, x_f / kt

# Explicit sum over the states of a periodic square
side = 300.0
k_axis = 2 * np.pi / side * np.arange(-120, 121)
k_sq = k_axis[:, None]**2 + k_axis[None, :]**2
state_energy = kane_energy(confinement(1) + HB / mass * k_sq, alpha)
lattice_density = 2 * expit((mu - state_energy) / kt).sum() / side**2
assert np.isclose(lattice_density, target, rtol=1e-7)

# Nondegenerate and degenerate limits against direct integration
low = dos_prefactor(m1) * kt * np.exp(-12) * (1 + 2 * a1 * kt)
assert np.isclose(low, density_direct(E1 - 12 * kt, 1, temp, alpha), rtol=1e-5)
ef = 15 * kt
high = dos_prefactor(m1) * (ef * (1 + a1 * ef) + np.pi**2 * a1 * kt**2 / 3)
assert np.isclose(high, density_direct(E1 + ef, 1, temp, alpha), rtol=1e-6)

# Compressibility against a finite difference of the direct integral
dmu = 1e-4
slope = dos_prefactor(m1) * (expit(eta1) + 2 * a1 * kt * F0(eta1))
slope_direct = (density_direct(mu + dmu, 1, temp, alpha)
                - density_direct(mu - dmu, 1, temp, alpha)) / (2 * dmu)
assert np.isclose(slope, slope_direct, rtol=1e-4)

# Comparison with parabolic bands
part0 = dos_prefactor(m1) * kt * F0(eta1)
part1 = dos_prefactor(m1) * kt * 2 * a1 * kt * F1(eta1)
bulk_parabolic = dos_prefactor(mass) * kt * F0(eta1)


def parabolic_level(m):
    return kt * np.log(np.expm1(target / (dos_prefactor(m) * kt)))


# Neglected effects, with rough typical material values
barrier, barrier_mass, permittivity = 0.5, 0.075, 13.9
gap, split_off = 0.74, 0.33
l_offset, l_mass, l_valleys = 0.5, 0.3, 4
second = density_formula(mu, E2, temp, alpha)


def matching(energy, odd):
    m_well = mass * (1 + alpha * energy)
    k = np.sqrt(m_well * energy / HB)
    kappa = np.sqrt(barrier_mass * (barrier - energy) / HB)
    angle = k * width / 2
    if odd:
        return k * np.cos(angle) / m_well + kappa * np.sin(angle) / barrier_mass
    return k * np.sin(angle) / m_well - kappa * np.cos(angle) / barrier_mass


E1_soft = brentq(matching, 1e-6, E1, args=(False,))
E2_soft = brentq(matching, E1, min(E2, barrier - 1e-9), args=(True,))
soft_first = density_formula(E1_soft + x_f, E1_soft, temp, alpha)
soft_second = density_formula(E1_soft + x_f, E2_soft, temp, alpha)

# Electrostatic potential energy of the first-subband charge, zero at walls
field_scale = const.e * target * 1e9 / (const.epsilon_0 * permittivity)


def hartree(z):
    return field_scale * (z * (width - z) / (2 * width) + width
                          / (4 * np.pi**2) * (1 - np.cos(2 * np.pi * z / width)))


hartree_shift = [quad(lambda z: hartree(z) * 2 / width
                      * np.sin(n * np.pi * z / width)**2, 0, width)[0]
                 for n in (1, 2)]

# Kane bands with split-off band and free-electron term, same edge mass.
# Remote bands are left out and the coupling is fitted to the edge mass;
# the size and sign of the density change depend on this choice.
coupling = ((HB / mass - HB) * gap * (gap + split_off)
            / (gap + 2 * split_off / 3))


def full_k_sq(x):
    return (x * (x + gap) * (x + gap + split_off)
            / (coupling * (x + gap + 2 * split_off / 3)))


kz_sq = (np.pi / width)**2
x_edge = brentq(lambda x: full_k_sq(x) - kz_sq, 0, 2)
x_grid = np.linspace(x_edge, x_edge + x_f + 40 * kt, 20001)
k_grid = full_k_sq(x_grid)
full_energy = x_grid + HB * k_grid
full_occ = expit((full_energy[0] + x_f - full_energy) / kt)
full_density = np.sum((full_occ[1:] + full_occ[:-1]) / 2
                      * np.diff(k_grid)) / (2 * np.pi)

# L valleys counted as bulk-like and nondegenerate
l_states = 2 * l_valleys * (l_mass * kt / (4 * np.pi * HB))**1.5
l_density = l_states * width * np.exp((mu - l_offset) / kt)

# Unscreened exchange of an ideal sheet at T = 0:
# lowering of the k = 0 state relative to k = kF
k_f = np.sqrt(2 * np.pi * target)
coulomb = const.e * 1e9 / (4 * np.pi * const.epsilon_0 * permittivity)
exchange_difference = coulomb * k_f * (1 - 2 / np.pi)

print(f"bulk edge mass: {mass:.3f} m0")
print(f"bulk alpha: {alpha:.2f} 1/eV")
print(f"well width: {width:.1f} nm")
print(f"temperature: {temp:.0f} K; kT: {kt:.5f} eV")
print(f"first-subband density: {target*CM2:.3e} cm^-2")
print(f"confinement term G1: {confinement(1):.4f} eV")
print(f"subband edges E1, E2: {E1:.4f}, {E2:.4f} eV")
print(f"grid eigenvalues E1, E2: {grid_edges[0]:.4f}, {grid_edges[1]:.4f} eV")
print(f"factor 1+2 alpha E1: {1+2*alpha*E1:.4f}")
print(f"subband mass m1: {m1:.5f} m0")
print(f"subband alpha1: {a1:.4f} 1/eV")
print(f"density scale m1 kT/(pi hbar^2): {dos_prefactor(m1)*kt*CM2:.4e} cm^-2")
print(f"coefficient 2 alpha1 kT: {2*a1*kt:.5f}")
print(f"mu-E1: {x_f:.5f} eV; eta: {eta1:.4f}")
print(f"F0(eta): {F0(eta1):.5f}; F1(eta): {F1(eta1):.5f}")
print(f"F0 part of density: {part0*CM2:.4e} cm^-2")
print(f"F1 part of density: {part1*CM2:.4e} cm^-2")
print(f"F1 share of density: {100*part1/target:.2f} %")
print(f"sum over k points: {lattice_density*CM2:.6e} cm^-2")
print(f"largest relative error of formula: {worst:.1e}")
print(f"bulk-mass parabolic density, same eta: {bulk_parabolic*CM2:.4e} cm^-2")
print(f"mu-E1, parabolic with bulk mass: {parabolic_level(mass):.5f} eV")
print(f"mu-E1, parabolic with mass m1: {parabolic_level(m1):.5f} eV")
print(f"dn/dmu: {slope*CM2:.4e} cm^-2/eV")
print(f"quantum capacitance: {slope*CM2*const.e*1e6:.3f} uF/cm2")
for t in (77.0, 400.0):
    print(f"mu-E1 at {t:.0f} K, same density: {fermi_above_edge(t):.5f} eV")
print("Neglected effects (rough material values)")
print(f"second subband, hard walls: {100*second/target:.3f} % of first")
print(f"barrier: {barrier:.2f} eV; barrier mass: {barrier_mass:.3f} m0")
print(f"finite-barrier E1, E2: {E1_soft:.4f}, {E2_soft:.4f} eV")
print(f"finite-barrier density change, hard-wall formula, same mu-E1: "
      f"{100*(soft_first/target-1):.2f} %")
print(f"second subband, finite barrier: {100*soft_second/soft_first:.3f} % of first")
print(f"relative permittivity: {permittivity:.1f}")
print(f"field at each wall: {field_scale/2*10:.3f} MV/cm")
print(f"electrostatic rise at well centre: {1e3*hartree(width/2):.2f} meV")
print(f"first-order electrostatic change of E2-E1, no mass gradient: "
      f"{1e3*(hartree_shift[1]-hartree_shift[0]):.2f} meV")
print(f"gap, split-off energy: {gap:.2f}, {split_off:.2f} eV")
print(f"E1 with fuller Kane bands: {full_energy[0]:.4f} eV")
print(f"density change, fuller bands without remote-band term, same mu-E1: "
      f"{100*(full_density/target-1):.2f} %")
print(f"L valleys: {l_valleys}, mass {l_mass:.2f} m0, offset {l_offset:.2f} eV")
print(f"L-valley density: {100*l_density/target:.5f} % of first subband")
print(f"unscreened exchange lowering of edge relative to kF: {1e3*exchange_difference:.2f} meV")
print("checks complete")
```

Output:

```
bulk edge mass: 0.043 m0
bulk alpha: 1.20 1/eV
well width: 8.0 nm
temperature: 300 K; kT: 0.02585 eV
first-subband density: 2.000e+12 cm^-2
confinement term G1: 0.1366 eV
subband edges E1, E2: 0.1195, 0.3765 eV
grid eigenvalues E1, E2: 0.1195, 0.3764 eV
factor 1+2 alpha E1: 1.2868
subband mass m1: 0.05533 m0
subband alpha1: 0.9325 1/eV
density scale m1 kT/(pi hbar^2): 5.9755e+11 cm^-2
coefficient 2 alpha1 kT: 0.04822
mu-E1: 0.07766 eV; eta: 3.0041
F0(eta): 3.05250; F1(eta): 6.10827
F0 part of density: 1.8240e+12 cm^-2
F1 part of density: 1.7599e+11 cm^-2
F1 share of density: 8.80 %
sum over k points: 2.000000e+12 cm^-2
largest relative error of formula: 3.0e-15
bulk-mass parabolic density, same eta: 1.4175e+12 cm^-2
mu-E1, parabolic with bulk mass: 0.11099 eV
mu-E1, parabolic with mass m1: 0.08560 eV
dn/dmu: 2.5424e+13 cm^-2/eV
quantum capacitance: 4.073 uF/cm2
mu-E1 at 77 K, same density: 0.08037 eV
mu-E1 at 400 K, same density: 0.07421 eV
Neglected effects (rough material values)
second subband, hard walls: 0.044 % of first
barrier: 0.50 eV; barrier mass: 0.075 m0
finite-barrier E1, E2: 0.0641, 0.2320 eV
finite-barrier density change, hard-wall formula, same mu-E1: -9.42 %
second subband, finite barrier: 1.245 % of first
relative permittivity: 13.9
field at each wall: 0.130 MV/cm
electrostatic rise at well centre: 36.59 meV
first-order electrostatic change of E2-E1, no mass gradient: -6.60 meV
gap, split-off energy: 0.74, 0.33 eV
E1 with fuller Kane bands: 0.1204 eV
density change, fuller bands without remote-band term, same mu-E1: -2.22 %
L valleys: 4, mass 0.30 m0, offset 0.50 eV
L-valley density: 0.00539 % of first subband
unscreened exchange lowering of edge relative to kF: 13.34 meV
checks complete
```
